# The lead broadening matrix in the basis of outgoing modes: test program

```python
"""Broadening matrix of a periodic lead in its outgoing-mode basis.

Result under test, for zero numerical broadening eta:
    U^dagger Gamma U = diag(hbar*v/a for open modes, 0 for evanescent modes)
and rank(Gamma) = number of open channels.
H0: Hamiltonian of one cell; T: coupling from cell n to cell n+1;
Sigma = T g T^dagger: self-energy, g being the surface Green's function;
Gamma = i(Sigma - Sigma^dagger); U: columns are normalized outgoing modes;
lam: factor by which a mode changes per cell; a: cell length; v: velocity.
The example is a hard-wall wire in a magnetic field, energies in meV.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eig


def dag(matrix):
    return matrix.conj().T


def broadening(sigma):
    return 1j * (sigma - dag(sigma))


def wire(width_nm, spacing_nm, field_tesla):
    """Effective-mass wire on a square grid, with Peierls phases."""
    sites = int(round(width_nm / spacing_nm)) - 1
    hop = (const.hbar**2 / (2 * MASS * const.m_e * (spacing_nm * 1e-9)**2)
           / const.e * 1e3)
    y = (np.arange(1, sites + 1) * spacing_nm - width_nm / 2) * 1e-9
    phase = const.e * field_tesla * spacing_nm * 1e-9 * y / const.hbar
    cell = (4 * hop * np.eye(sites) - hop * np.eye(sites, k=1)
            - hop * np.eye(sites, k=-1)).astype(complex)
    return cell, np.diag(-hop * np.exp(1j * phase)), hop


def bands(H0, T, theta):
    """Bloch energies at phases theta = k*a."""
    factor = np.exp(1j * np.atleast_1d(theta))[:, None, None]
    return np.linalg.eigvalsh(H0 + factor * T + factor.conj() * dag(T))


def count_right_movers(H0, T, energy):
    """Upward crossings of the energy over one Brillouin zone."""
    e = bands(H0, T, np.linspace(-np.pi, np.pi, 2002))
    return int(np.sum((e[:-1] < energy) & (e[1:] >= energy)))


def decimation(z, H0, T):
    """Surface Green's function by cell doubling, without using modes."""
    one = np.eye(len(H0))
    alpha, beta = T.astype(complex), dag(T).astype(complex)
    bulk, surface = H0.astype(complex), H0.astype(complex)
    for _ in range(100):
        g = np.linalg.inv(z * one - bulk)
        surface = surface + alpha @ g @ beta
        bulk = bulk + alpha @ g @ beta + beta @ g @ alpha
        alpha, beta = alpha @ g @ alpha, beta @ g @ beta
        if np.linalg.norm(alpha) + np.linalg.norm(beta) < 1e-13:
            break
    else:
        raise RuntimeError("decimation did not converge")
    return np.linalg.inv(z * one - surface)


def outgoing_modes(z, H0, T):
    """Open modes first, then evanescent modes from slowest to fastest."""
    n = len(H0)
    one, zero = np.eye(n), np.zeros((n, n))
    left = np.block([[zero, one], [-dag(T), z * one - H0]])
    right = np.block([[one, zero], [zero, T]])
    lam, vectors = eig(left, right)
    phi = vectors[:n] / np.linalg.norm(vectors[:n], axis=0)
    flux = -2 * np.imag(lam * np.sum(phi.conj() * (T @ phi), axis=0))
    is_open = (np.abs(np.abs(lam) - 1) < 1e-8) & (flux > 0)
    opened = np.where(is_open)[0]
    closed = np.where(np.abs(lam) < 1 - 1e-8)[0]
    opened = opened[np.argsort(-flux[opened])]
    closed = closed[np.argsort(-np.abs(lam[closed]))]
    order = np.concatenate([opened, closed])
    assert len(order) == n
    return lam[order], phi[:, order], len(opened)


def mode_self_energy(lam, U, T):
    return T @ U @ np.diag(lam) @ np.linalg.inv(U)


def band_slopes(H0, T, lam, energy):
    """hbar*v/a from finite differences of Bloch energies."""
    slopes = []
    step = 1e-4
    for theta in np.angle(lam):
        e = bands(H0, T, [theta - step, theta, theta + step])
        index = np.argmin(np.abs(e[1] - energy))
        assert abs(e[1, index] - energy) < 1e-7
        slopes.append((e[2, index] - e[0, index]) / (2 * step))
    return np.array(slopes)


def gamma_without_evanescent(U, weights):
    """Deliberately wrong duals: only open modes are inverted."""
    dual = np.linalg.pinv(U[:, :len(weights)])
    return dag(dual) @ np.diag(weights) @ dual


MASS = 0.067            # rough, in electron masses
WIDTH, SPACING = 80.0, 2.5     # nm
FIELD, ENERGY = 2.0, 13.0      # tesla, meV
TEMPERATURE = 1.0              # kelvin

# Main example at exactly zero broadening
H0, T, hop = wire(WIDTH, SPACING, FIELD)
N = len(H0)
lam, U, M = outgoing_modes(ENERGY, H0, T)
sigma = mode_self_energy(lam, U, T)
gamma = broadening(sigma)
in_modes = dag(U) @ gamma @ U
weights = band_slopes(H0, T, lam[:M], ENERGY)
expected = np.diag(np.concatenate([weights, np.zeros(N - M)]))
assert 0 < M < N and M == count_right_movers(H0, T, ENERGY)
assert np.max(np.abs(in_modes - expected)) < 1e-4  # finite-difference error
evanescent_entry = np.max(np.abs(in_modes[:, M:]))
assert evanescent_entry < 1e-7
eigenvalues = np.linalg.eigvalsh(gamma)[::-1]
assert eigenvalues[M - 1] > 1e-2
assert np.max(np.abs(eigenvalues[M:])) < 1e-7

# Dual expansion against decimation, whose small eta sets the tolerance
inverse = np.linalg.inv(U)
dual_gamma = dag(inverse[:M]) @ np.diag(weights) @ inverse[:M]
tiny = 1e-6
gamma_dec = broadening(T @ decimation(ENERGY + 1j * tiny, H0, T) @ dag(T))
dec_error = np.linalg.norm(gamma_dec - dual_gamma) / np.linalg.norm(gamma)
assert dec_error < 1e-4

# Absorption identity and mode formula at finite eta
eta = 0.1
green = decimation(ENERGY + 1j * eta, H0, T)
F = green @ dag(T)
gamma_eta = broadening(T @ green @ dag(T))
assert np.max(np.abs(gamma_eta - dag(F) @ gamma_eta @ F
                     - 2 * eta * dag(F) @ F)) < 1e-7
lam_eta, U_eta, _ = outgoing_modes(ENERGY + 1j * eta, H0, T)
product = np.outer(lam_eta.conj(), lam_eta)
formula = 2 * eta * product * (dag(U_eta) @ U_eta) / (1 - product)
assert np.max(np.abs(dag(U_eta) @ gamma_eta @ U_eta - formula)) < 1e-6

# Invertible T: finite eta gives full rank, spurious eigenvalues linear in eta
etas = [1e-1, 1e-2, 1e-3]
spurious = []
for small in etas:
    g = decimation(ENERGY + 1j * small, H0, T)
    spectrum = np.linalg.eigvalsh(broadening(T @ g @ dag(T)))[::-1]
    assert spectrum[-1] > 1e-7
    spurious.append(spectrum[M])
assert abs(spurious[1] / spurious[2] - 10) < 0.3

# Evanescent modes shape the duals when the field makes modes overlap
wrong = gamma_without_evanescent(U, weights)
omission = np.linalg.norm(wrong - gamma) / np.linalg.norm(gamma)
assert omission > 0.01
assert np.max(np.abs(eigenvalues[:M] - np.sort(weights)[::-1])) > 0.1
H0_zero, T_zero, _ = wire(WIDTH, SPACING, 0.0)
lam_z, U_z, M_z = outgoing_modes(ENERGY, H0_zero, T_zero)
gamma_z = broadening(mode_self_energy(lam_z, U_z, T_zero))
weights_z = band_slopes(H0_zero, T_zero, lam_z[:M_z], ENERGY)
wrong_z = gamma_without_evanescent(U_z, weights_z)
omission_z = np.linalg.norm(wrong_z - gamma_z) / np.linalg.norm(gamma_z)
assert omission_z < 1e-5
assert np.allclose(np.linalg.eigvalsh(gamma_z)[::-1][:M_z],
                   np.sort(weights_z)[::-1], atol=1e-4)

# A perfect wire must transmit every open channel
lam_l, U_l, _ = outgoing_modes(ENERGY, H0, dag(T))
sigma_l = mode_self_energy(lam_l, U_l, dag(T))
G = np.linalg.inv(ENERGY * np.eye(N) - H0 - sigma - sigma_l)
transmission = np.trace(broadening(sigma_l) @ G @ gamma @ dag(G)).real
assert abs(transmission - M) < 1e-7

# Singular coupling: two coupled dimer chains, at three energies
pauli_x = np.array([[0.0, 1.0], [1.0, 0.0]])
link = np.array([[0.0, 0.0], [1.0, 0.0]])
ladder = np.kron(pauli_x, np.eye(2)) + 0.5 * np.kron(np.eye(2), pauli_x)
ladder_T = 0.6 * np.kron(link, np.eye(2))
ladder_ranks = []
for energy in (1.0, 1.8, 2.3):
    g = decimation(energy + 1e-7j, ladder, ladder_T)
    spectrum = np.linalg.eigvalsh(broadening(ladder_T @ g @ dag(ladder_T)))
    rank = int(np.sum(spectrum > 1e-4))
    assert rank == count_right_movers(ladder, ladder_T, energy)
    ladder_ranks.append(rank)
assert len(set(ladder_ranks)) == 3

# Two open modes at the same k: diagonalize the velocity matrix
angle = 0.4
R = np.array([[np.cos(angle), -np.sin(angle)],
              [np.sin(angle), np.cos(angle)]])
pair = R @ np.diag([0.0, -np.cos(1.0)]) @ R.T
pair_T = R @ np.diag([-1.0, -0.5]) @ R.T
velocity = 1j * (pair_T * np.exp(1j) - dag(pair_T) * np.exp(-1j))
assert abs(velocity[0, 1]) > 0.1
speed, basis = np.linalg.eigh(velocity)
g = decimation(-2 * np.cos(1.0) + 1e-7j, pair, pair_T)
pair_gamma = broadening(pair_T @ g @ dag(pair_T))
assert np.allclose(dag(basis) @ pair_gamma @ basis, np.diag(speed), atol=1e-5)

# A surface state makes the self-energy diverge
g = decimation(1e-6j, 0.6 * pauli_x, link)
surface_sigma = np.linalg.norm(link @ g @ dag(link))
assert surface_sigma > 1e4

# Mesh convergence of physical velocities
to_speed = 1e-3 * const.e * SPACING * 1e-9 / const.hbar / 1e5
speeds = weights * to_speed
H0_f, T_f, _ = wire(WIDTH, SPACING / 2, FIELD)
lam_f, U_f, M_f = outgoing_modes(ENERGY, H0_f, T_f)
assert M_f == M
speeds_f = band_slopes(H0_f, T_f, lam_f[:M], ENERGY) * to_speed / 2
mesh_shift = 100 * np.max(np.abs(speeds_f / speeds - 1))
assert mesh_shift < 5

# Effects outside the model, against the distance to a subband edge
theta_grid = np.linspace(-0.6, 0.6, 601)
edges = np.min(bands(H0, T, theta_grid), axis=0)
margin = np.min(np.abs(edges - ENERGY))
H0_n, T_n, _ = wire(WIDTH - 5, SPACING, FIELD)
edges_n = np.min(bands(H0_n, T_n, theta_grid), axis=0)
width_shift = np.max(np.abs(edges_n[:M + 1] - edges[:M + 1]))
thermal = 4 * const.k * TEMPERATURE / const.e * 1e3
g_factor, gap_ev, mobility = 0.44, 1.5, 1e6    # rough; mobility in cm2/Vs
bohr_magneton = const.physical_constants["Bohr magneton"][0]
zeeman = g_factor * bohr_magneton * FIELD / const.e * 1e3
nonparabolic = ENERGY**2 / (gap_ev * 1e3)
lifetime = mobility * 1e-4 * MASS * const.m_e / const.e
disorder = const.hbar / lifetime / const.e * 1e3
assert max(thermal, zeeman, nonparabolic, disorder, width_shift) < margin

print(f"rough effective mass: {MASS:.3f} m_e")
print(f"width, grid spacing: {WIDTH:.1f}, {SPACING:.1f} nm")
print(f"field: {FIELD:.1f} T; energy: {ENERGY:.1f} meV")
print(f"grid hopping: {hop:.3f} meV")
print(f"modes N, open channels M (per spin): {N}, {M}")
for i in range(M):
    print(f"open mode {i + 1}: k = {np.angle(lam[i]) / SPACING:.5f} 1/nm, "
          f"v = {speeds[i]:.4f} 1e5 m/s")
    print(f"  hbar v/a = {weights[i]:.4f} meV, "
          f"from Gamma = {in_modes[i, i].real:.4f} meV")
print("nonzero eigenvalues of Gamma: "
      + ", ".join(f"{x:.4f}" for x in eigenvalues[:M]) + " meV")
print(f"largest other |eigenvalue|: {np.max(np.abs(eigenvalues[M:])):.1e} meV")
print(f"largest evanescent entry: {evanescent_entry:.1e} meV")
print(f"slowest evanescent |lambda|: {abs(lam[M]):.5f}")
print(f"its amplitude decay length: {-SPACING / np.log(abs(lam[M])):.3f} nm")
print(f"condition number of U: {np.linalg.cond(U):.2f}")
print(f"error if evanescent modes are dropped: {100 * omission:.2f} %")
print(f"same error at zero field: {100 * omission_z:.1e} %")
print(f"decimation relative difference: {dec_error:.1e}")
for small, value in zip(etas, spurious):
    print(f"eta = {small:.0e} meV: first spurious eigenvalue "
          f"= {value:.4e} meV")
print(f"perfect-wire transmission (per spin): {transmission:.8f}")
print("dimer-ladder ranks at E = 1.0, 1.8, 2.3 (model units): "
      + ", ".join(str(x) for x in ladder_ranks))
print(f"surface-state |Sigma| at eta = 1e-6: {surface_sigma:.2e} model units")
print(f"largest velocity shift on halving grid: {mesh_shift:.3f} %")
print("lowest subband edges: "
      + ", ".join(f"{x:.3f}" for x in edges[:M + 1]) + " meV")
print(f"distance to nearest edge: {margin:.3f} meV")
print(f"thermal width 4kT at {TEMPERATURE:.1f} K: {thermal:.3f} meV")
print(f"Zeeman splitting, rough |g| = {g_factor:.2f}: {zeeman:.3f} meV")
print(f"nonparabolicity from in-plane energy, rough gap {gap_ev:.1f} eV: {nonparabolic:.3f} meV")
print(f"hbar/transport lifetime, rough mobility {mobility:.0e} cm2/Vs: "
      f"{disorder:.3f} meV")
print(f"largest edge shift for 5 nm less width: {width_shift:.3f} meV")
print("every check passed")
```

Printed output:

```
rough effective mass: 0.067 m_e
width, grid spacing: 80.0, 2.5 nm
field: 2.0 T; energy: 13.0 meV
grid hopping: 90.985 meV
modes N, open channels M (per spin): 31, 3
open mode 1: k = 0.19637 1/nm, v = 2.1308 1e5 m/s
  hbar v/a = 56.1001 meV, from Gamma = 56.1001 meV
open mode 2: k = 0.13081 1/nm, v = 1.7130 1e5 m/s
  hbar v/a = 45.1017 meV, from Gamma = 45.1017 meV
open mode 3: k = 0.06529 1/nm, v = 1.1490 1e5 m/s
  hbar v/a = 30.2501 meV, from Gamma = 30.2501 meV
nonzero eigenvalues of Gamma: 66.6983, 65.3772, 43.6038 meV
largest other |eigenvalue|: 2.3e-10 meV
largest evanescent entry: 4.8e-11 meV
slowest evanescent |lambda|: 0.83187
its amplitude decay length: 13.581 nm
condition number of U: 44972.30
error if evanescent modes are dropped: 45.29 %
same error at zero field: 1.7e-07 %
decimation relative difference: 1.3e-07
eta = 1e-01 meV: first spurious eigenvalue = 7.7710e-01 meV
eta = 1e-02 meV: first spurious eigenvalue = 7.8791e-02 meV
eta = 1e-03 meV: first spurious eigenvalue = 7.8901e-03 meV
perfect-wire transmission (per spin): 3.00000000
dimer-ladder ranks at E = 1.0, 1.8, 2.3 (model units): 2, 1, 0
surface-state |Sigma| at eta = 1e-6: 6.40e+05 model units
largest velocity shift on halving grid: 0.874 %
lowest subband edges: 1.784, 5.655, 10.435, 16.578 meV
distance to nearest edge: 2.565 meV
thermal width 4kT at 1.0 K: 0.345 meV
Zeeman splitting, rough |g| = 0.44: 0.051 meV
nonparabolicity from in-plane energy, rough gap 1.5 eV: 0.113 meV
hbar/transport lifetime, rough mobility 1e+06 cm2/Vs: 0.017 meV
largest edge shift for 5 nm less width: 1.544 meV
every check passed
```
